**Threshold and growth time of a self-forming barrier in Cu(Mn) on silica**

The program tests the condition $x_0>B(y_*)$ for growing an oxide of thickness $L_*$, where $x_0$ is the initial Mn fraction, $y_*=L_*/(vh)$ the reacted Mn per Cu site, $h$ the film thickness and $v$ the oxide-to-copper volume ratio. It asserts that direct minimisation of the Gibbs energy reproduces the threshold for three reaction energies, and that segregation leaves the reaction equilibrium unchanged while storing Mn. A finite-volume diffusion calculation is asserted to end in the Gibbs minimum and to agree with the quasi-steady growth time within 1% for the main example. Further assertions cover the resistance of the Cu film, the faster growth with segregation at a fixed rate constant for oxide entry from an occupied site (entry barrier included), the diffusive supply bound and the logarithmic divergence near threshold. For a 100 nm film at 700 K and 2 nm of oxide, the output gives a threshold of 2.48 at.% Mn and a growth time of about 1910 s at 4 at.%. An anneal of 3600 s requires 2.96 at.%. All material parameters are round model values, and the threshold printed for a reaction energy of +0.1 eV lies outside the dilute-solution model.

## Numerical check

```python
"""Self-forming oxide barrier from a Cu(Mn) film on silica.

Result under test: a barrier of thickness L needs an initial Mn fraction
    x0 > B(y) = y + xe + (delta/h)*s*xe/(1+s*xe),
    y = L/(v*h), xe = kappa*sqrt(y/2),
and its growth time is h * integral(dy/j), j being the quasi-steady flux.

Symbols: h film thickness (nm); x Mn fraction; y reacted Mn per Cu site;
theta Mn occupation of interface sites; delta their equivalent Cu thickness;
s = exp(Eseg/kT); kappa = exp(dG/kT) for Mn + SiO2/2 -> MnO + Si/2, both
solutes in Cu; v oxide volume per Mn / Cu atomic volume; D Mn diffusivity in
the film; nu rate constant for oxide entry from an occupied site, with the
Boltzmann factor of the entry barrier included; P oxide permeability.
Fluxes are divided by the Cu site density, so their unit is nm/s.
All material parameters are round model values.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = constants.k / constants.e  # eV/K


@dataclass(frozen=True)
class Film:
    h: float = 100.0
    x0: float = 0.04
    T: float = 700.0
    dG: float = -0.10
    Eseg: float = 0.30
    D: float = 20.0
    nu: float = 0.01
    P: float = 0.05
    delta: float = 0.2
    v: float = 2.0

    @property
    def s(self):
        return np.exp(self.Eseg / (KB * self.T))

    @property
    def kappa(self):
        return np.exp(self.dG / (KB * self.T))

    @property
    def eps(self):
        return self.delta / self.h


def occupation(f, x):
    return f.s * x / (1 + f.s * x)


def equilibrium_fraction(f, y):
    return f.kappa * np.sqrt(y / 2)


def threshold(f, y):
    xe = equilibrium_fraction(f, y)
    return y + xe + f.eps * occupation(f, xe)


def resistance(f, xi, y):
    return (1 + f.s * xi) / (f.delta * f.nu * f.s) + f.v * f.h * y / f.P


def quasi_steady_flux(f, y, film_term=True):
    xe = equilibrium_fraction(f, y)
    r_film = f.h / (3 * f.D) if film_term else 0.0

    def balance(xi):
        j = (xi - xe) / resistance(f, xi, y)
        return xi + r_film * j + f.eps * occupation(f, xi) + y - f.x0

    xi = brentq(balance, xe, f.x0, xtol=1e-15, rtol=1e-14)
    return (xi - xe) / resistance(f, xi, y)


def growth_time(f, y_goal, film_term=True):
    # y = u**2 removes the square-root behaviour at the start
    def integrand(u):
        return 2 * u * f.h / quasi_steady_flux(f, u * u, film_term)
    return quad(integrand, 0, np.sqrt(y_goal), epsrel=1e-7, limit=200)[0]


def gibbs_minimum(f):
    """Minimise the Gibbs energy per Cu site (in kT) over y and theta."""
    def energy(theta, y):
        x, si = f.x0 - y - f.eps * theta, y / 2
        sites = (theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
                 - theta * f.Eseg / (KB * f.T))
        return (x * (np.log(x) - 1) + si * (np.log(si) - 1)
                + y * f.dG / (KB * f.T) + f.eps * sites)

    def best_theta(y):
        return minimize_scalar(energy, args=(y,), method="bounded",
                               bounds=(1e-9, 1 - 1e-9),
                               options={"xatol": 1e-10})
    out = minimize_scalar(lambda y: best_theta(y).fun, method="bounded",
                          bounds=(1e-9, f.x0 - f.eps - 1e-9),
                          options={"xatol": 1e-11})
    y = out.x
    theta = best_theta(y).x
    return f.x0 - y - f.eps * theta, y, theta


def simulate(f, t_end, y_goal=None, cells=100):
    """Finite-volume diffusion with separate oxide entry and passage steps."""
    dz = f.h / cells

    def rhs(t, state):
        x, theta, y = state[:cells], state[cells], max(state[-1], 0.0)
        x_surface = theta / (f.s * (1 - theta))
        supply = 2 * f.D * (x[0] - x_surface) / dz
        thickness = f.v * f.h * y
        xe = equilibrium_fraction(f, y)
        entry, back = f.delta * f.nu * theta, f.delta * f.nu * (1 - theta) * f.s
        x_behind = (entry * thickness + f.P * xe) / (back * thickness + f.P)
        j = entry - back * x_behind
        flow = np.empty(cells + 1)  # flow towards the silica
        flow[0], flow[-1] = supply, 0.0
        flow[1:-1] = f.D * np.diff(x) / dz
        return np.concatenate((np.diff(flow) / dz,
                               [(supply - j) / f.delta, j / f.h]))

    start = np.concatenate((np.full(cells, f.x0), [0.0, 1e-8]))
    events = None
    if y_goal is not None:
        def events(t, state):
            return state[-1] - y_goal
        events.terminal = True
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF", events=events,
                    rtol=1e-6, atol=1e-10)
    assert sol.success
    return sol


def simulated_time(f, y_goal):
    sol = simulate(f, 1e6, y_goal)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


film = Film()
L_goal, anneal = 2.0, 3600.0
y_goal = L_goal / (film.v * film.h)
xe_goal = equilibrium_fraction(film, y_goal)
x0_min = threshold(film, y_goal)

# Threshold against direct minimisation of the Gibbs energy
for dG in (-0.2, -0.1, 0.0):
    g = replace(film, dG=dG)
    b = threshold(g, y_goal)
    assert abs(gibbs_minimum(replace(g, x0=b))[1] / y_goal - 1) < 1e-4
    assert gibbs_minimum(replace(g, x0=0.9 * b))[1] < y_goal
    assert gibbs_minimum(replace(g, x0=1.1 * b))[1] > y_goal

# Segregation leaves the reaction equilibrium alone but stores Mn
x_a, y_a, th_a = gibbs_minimum(film)
x_b, y_b, th_b = gibbs_minimum(replace(film, Eseg=0.0))
for x, y in ((x_a, y_a), (x_b, y_b)):
    assert abs(x / np.sqrt(y / 2) / film.kappa - 1) < 1e-4
assert y_a < y_b

# The diffusion calculation ends in the Gibbs minimum
y_late = simulate(film, 1e6).y[-1, -1]
assert abs(y_late / y_a - 1) < 1e-3
y_poor = simulate(replace(film, x0=0.02), 1e6).y[-1, -1]
assert y_poor < y_goal

# Growth time, and the need for the film resistance h/(3D)
t_formula = growth_time(film, y_goal)
t_nofilm = growth_time(film, y_goal, film_term=False)
t_pde = simulated_time(film, y_goal)
err = abs(t_formula / t_pde - 1)
assert err < 0.01 and err < abs(t_nofilm / t_pde - 1)
slow = replace(film, D=5.0)
t_slow, t_slow_pde = growth_time(slow, y_goal), simulated_time(slow, y_goal)
err_slow = abs(t_slow / t_slow_pde - 1)
assert err < err_slow < 0.05

# Segregation speeds growth at fixed nu (entry barrier unchanged)
unseg = replace(film, Eseg=0.0)
t_unseg_pde = simulated_time(unseg, y_goal)
assert abs(growth_time(unseg, y_goal) / t_unseg_pde - 1) < 0.01
assert t_unseg_pde > t_pde

# Supply bound: obeyed by the real film, approached by a near-perfect sink
def supply_bound(f, t):
    return 2 * f.x0 * np.sqrt(f.D * t / np.pi) / f.h

run = simulate(film, anneal)
later = run.t > 1e-6
assert np.all(run.y[-1, later] <= supply_bound(film, run.t[later]))
sink = replace(film, dG=-1.0, nu=1e4, P=1e6)
t_sink = 0.05 * film.h**2 / film.D
sink_ratio = simulate(sink, t_sink).y[-1, -1] / supply_bound(sink, t_sink)
assert abs(sink_ratio - 1) < 0.01
t_bound = np.pi / (4 * film.D) * (L_goal / (film.v * film.x0))**2

# Logarithmic divergence just above threshold
R_goal = resistance(film, xe_goal, y_goal)
theta_slope = film.s / (1 + film.s * xe_goal)**2
B_slope = 1 + film.kappa / np.sqrt(8 * y_goal) * (1 + film.eps * theta_slope)
A_log = film.h * (R_goal * (1 + film.eps * theta_slope)
                  + film.h / (3 * film.D)) / B_slope
t_near = [growth_time(replace(film, x0=x0_min + e), y_goal)
          for e in (1e-5, 1e-6)]
A_num = (t_near[1] - t_near[0]) / np.log(10)
assert abs(A_num / A_log - 1) < 0.02

# Smallest Mn fraction that also meets the anneal time
x0_anneal = brentq(lambda x: growth_time(replace(film, x0=x), y_goal) - anneal,
                   x0_min + 1e-6, 0.2, xtol=1e-8)
t_check = simulated_time(replace(film, x0=x0_anneal), y_goal)
assert x0_anneal > x0_min and abs(t_check / anneal - 1) < 0.02

print(f"temperature {film.T:.0f} K; kT {KB*film.T:.5f} eV")
print(f"film thickness h {film.h:.0f} nm; required oxide {L_goal:.1f} nm")
print(f"reaction free energy dG {film.dG:.2f} eV; Eseg {film.Eseg:.2f} eV")
print(f"D {film.D:.0f} nm^2/s; P {film.P:.2f} nm^2/s; nu {film.nu:.2f} 1/s")
print(f"site thickness delta {film.delta:.1f} nm; volume ratio v {film.v:.1f}")
print(f"kappa {film.kappa:.4f}; segregation factor s {film.s:.1f} (no unit)")
print(f"reacted Mn per Cu site y* {y_goal:.4f}")
print(f"equilibrium Mn fraction left at y* {xe_goal:.5f}")
print(f"site occupation at y* {occupation(film, xe_goal):.4f}")
print(f"Mn stored on sites {film.eps*occupation(film, xe_goal):.5f} per Cu site")
print(f"threshold Mn fraction B(y*) {x0_min:.5f} = {100*x0_min:.2f} at.%")
for dG in (-0.2, -0.1, 0.0, 0.1):
    b = threshold(replace(film, dG=dG), y_goal)
    print(f"dG {dG:+.1f} eV: threshold fraction {b:.4f}")
for h in (50.0, 100.0, 200.0):
    b = threshold(replace(film, h=h), L_goal / (film.v * h))
    print(f"h {h:.0f} nm: threshold fraction {b:.4f}")
print(f"example initial Mn fraction x0 {film.x0:.3f}")
print(f"Gibbs minimum: x {x_a:.5f}, y {y_a:.5f}, theta {th_a:.4f}")
print(f"final oxide, Gibbs minimum {film.v*film.h*y_a:.3f} nm")
print(f"final oxide, diffusion calculation {film.v*film.h*y_late:.3f} nm")
print(f"final oxide without segregation {film.v*film.h*y_b:.3f} nm")
print(f"final oxide for x0 = 0.02 {film.v*film.h*y_poor:.3f} nm")
j_goal = quasi_steady_flux(film, y_goal)
oxide_part = L_goal / film.P
xi_goal = brentq(lambda x: (x-xe_goal)/resistance(film, x, y_goal)-j_goal,
                 xe_goal, film.x0)
print(f"interface Mn fraction at 2 nm {xi_goal:.5f}")
print(f"flux at 2 nm {j_goal:.3e} nm/s")
print(f"resistance, entry {1/(film.delta*film.nu*film.s):.2f} s/nm")
print(f"resistance, site saturation {xi_goal/(film.delta*film.nu):.2f} s/nm")
print(f"resistance, oxide {oxide_part:.2f} s/nm")
print(f"resistance, Cu film {film.h/(3*film.D):.2f} s/nm")
print(f"time to 2 nm, formula {t_formula:.1f} s")
print(f"time to 2 nm, diffusion calculation {t_pde:.1f} s")
print(f"time to 2 nm, formula without film term {t_nofilm:.1f} s")
print(f"D = 5 nm^2/s: formula {t_slow:.1f} s, diffusion {t_slow_pde:.1f} s")
print(f"supply lower bound on time {t_bound:.1f} s")
print(f"near-perfect sink uptake / supply bound {sink_ratio:.4f}")
for E in (0.0, 0.15, 0.30, 0.45):
    g = replace(film, Eseg=E)
    print(f"Eseg {E:.2f} eV: time {growth_time(g, y_goal):.0f} s, "
          f"threshold fraction {threshold(g, y_goal):.5f}")
print(f"log-law coefficient: formula {A_log:.1f} s, quadrature {A_num:.1f} s")
print(f"anneal time {anneal:.0f} s")
print(f"Mn fraction for this anneal {x0_anneal:.5f} = {100*x0_anneal:.2f} at.%")
print(f"diffusion calculation at this fraction {t_check:.1f} s")
print("all good")
```

Output:

```
temperature 700 K; kT 0.06032 eV
film thickness h 100 nm; required oxide 2.0 nm
reaction free energy dG -0.10 eV; Eseg 0.30 eV
D 20 nm^2/s; P 0.05 nm^2/s; nu 0.01 1/s
site thickness delta 0.2 nm; volume ratio v 2.0
kappa 0.1906; segregation factor s 144.5 (no unit)
reacted Mn per Cu site y* 0.0100
equilibrium Mn fraction left at y* 0.01347
site occupation at y* 0.6607
Mn stored on sites 0.00132 per Cu site
threshold Mn fraction B(y*) 0.02480 = 2.48 at.%
dG -0.2 eV: threshold fraction 0.0131
dG -0.1 eV: threshold fraction 0.0248
dG +0.0 eV: threshold fraction 0.0825
dG +0.1 eV: threshold fraction 0.3830
h 50 nm: threshold fraction 0.0420
h 100 nm: threshold fraction 0.0248
h 200 nm: threshold fraction 0.0151
example initial Mn fraction x0 0.040
Gibbs minimum: x 0.01889, y 0.01965, theta 0.7319
final oxide, Gibbs minimum 3.930 nm
final oxide, diffusion calculation 3.930 nm
final oxide without segregation 4.123 nm
final oxide for x0 = 0.02 1.453 nm
interface Mn fraction at 2 nm 0.02798
flux at 2 nm 2.524e-04 nm/s
resistance, entry 3.46 s/nm
resistance, site saturation 13.99 s/nm
resistance, oxide 40.00 s/nm
resistance, Cu film 1.67 s/nm
time to 2 nm, formula 1912.4 s
time to 2 nm, diffusion calculation 1915.6 s
time to 2 nm, formula without film term 1861.8 s
D = 5 nm^2/s: formula 2070.8 s, diffusion 2095.1 s
supply lower bound on time 24.5 s
near-perfect sink uptake / supply bound 0.9999
Eseg 0.00 eV: time 22036 s, threshold fraction 0.02350
Eseg 0.15 eV: time 3435 s, threshold fraction 0.02375
Eseg 0.30 eV: time 1912 s, threshold fraction 0.02480
Eseg 0.45 eV: time 1794 s, threshold fraction 0.02539
log-law coefficient: formula 3156.2 s, quadrature 3150.2 s
anneal time 3600 s
Mn fraction for this anneal 0.02962 = 2.96 at.%
diffusion calculation at this fraction 3604.7 s
all good
```
